# Self-Bias of a Capacitively Coupled Plasma for Any Periodic Drive: test program

```python
"""
Result under test: self-bias of a capacitively coupled plasma,
    eta = -(Vmax + r*Vmin)/(1 + r),   r = max(u_g)/max(u_p),
where the powered electrode has potential eta + V(t), V has zero mean and
extremes Vmax, Vmin, and u_p, u_g >= 0 are the voltages of the powered and
grounded sheaths (plasma minus electrode).
Independent road: time-march the charge balance of both sheaths
    d(Q_p + Q_g)/dt = electron current - ion current,  Q = a*u**q,
with Boltzmann electrons, and adjust eta until each electrode draws no mean
current.  The formula is never used to find eta.
Charges are per powered area, in units of sqrt(2 e n eps0) * V**0.5.
q = 0.5 stands for uniform ion density in each sheath.  Ions that thin out as
they accelerate can change r and eta strongly, so the values printed for them
belong to this model and are not predictions for a real reactor.
"""
import numpy as np
from scipy import constants as sc

# ---- rough typical values of a low-pressure chlorine etching reactor ----
ion_mass = 35.45 * sc.atomic_mass
density = 1.0e16          # ion density in the sheaths, m^-3
Te_example = 3.0          # electron temperature, eV
frequency = 13.56e6       # fundamental, Hz
tone_amplitude = 150.0    # V, each of two tones
area_ratio = 1.5          # grounded / powered
gap = 0.05                # bulk length, m
pressure_mTorr = 10.0
gas_temperature = 400.0   # K
ion_cross_section = 5e-19     # m^2, rough
electron_rate = 1e-13         # momentum-transfer rate, m^3/s, rough
transverse_energy = 0.1       # eV, rough
peak_to_peak = 3.125 * tone_amplitude   # of cos(x) + cos(2x), times amplitude
period = 1 / frequency
flux_ratio = np.sqrt(ion_mass / (2 * np.pi * sc.m_e))

waveforms = {
    "two-tone 0deg": lambda x: np.cos(x) + np.cos(2 * x),
    "two-tone 90deg": lambda x: -np.sin(x) + np.cos(2 * x),
    "single tone": lambda x: np.cos(x),
    "sawtooth": lambda x: sum(np.sin(k * x) / k for k in range(1, 5)),
    "pulses": lambda x: sum((5 - k) * np.cos(k * x) for k in range(1, 5)),
}
# label, waveform, Te (eV), area ratio, charge exponent q,
# electron supply factor, capacitively coupled (1) or dc-connected (0)
T0, AR = Te_example, area_ratio
cases = [
    ("two-tone 0deg", "two-tone 0deg", T0, AR, 0.5, 1.0, 1),
    ("two-tone 90deg", "two-tone 90deg", T0, AR, 0.5, 1.0, 1),
    ("single tone", "single tone", T0, AR, 0.5, 1.0, 1),
    ("sawtooth", "sawtooth", T0, AR, 0.5, 1.0, 1),
    ("pulses", "pulses", T0, AR, 0.5, 1.0, 1),
    ("charge law q=0.6", "two-tone 0deg", T0, AR, 0.6, 1.0, 1),
    ("equal areas", "two-tone 0deg", T0, 1.0, 0.5, 1.0, 1),
    ("half electrons", "two-tone 0deg", T0, AR, 0.5, 0.5, 1),
    ("Te/3", "two-tone 0deg", T0 / 3, AR, 0.5, 1.0, 1),
    ("Te/9", "two-tone 0deg", T0 / 9, AR, 0.5, 1.0, 1),
    ("dc-connected", "two-tone 0deg", T0, AR, 0.5, 1.0, 0),
]
Te = np.array([c[2] for c in cases])
areas = np.array([np.ones(len(cases)), [c[3] for c in cases]])
exponent = np.array([c[4] for c in cases])
supply = flux_ratio * np.array([c[5] for c in cases])
coupled = np.array([c[6] for c in cases])
floating = Te * np.log(supply)


def drive_table(steps):
    phase = 2 * np.pi * np.arange(steps) / steps
    columns = []
    for c in cases:
        wave = waveforms[c[1]](phase)
        columns.append(wave * peak_to_peak / np.ptp(wave))
    return np.array(columns).T


def march(steps, periods=120):
    """Implicit time march; returns drive, bias, sheath voltages, etc."""
    drive = drive_table(steps)
    bohm = np.sqrt(sc.e * Te / ion_mass)
    ion_period = bohm * period * np.sqrt(sc.e * density / (2 * sc.epsilon_0))
    ion_step = areas * ion_period / steps
    ion_total = ion_step[0] + ion_step[1]
    electron_scale = ion_step * supply
    bias = np.zeros(len(cases))
    offset = np.zeros((2, len(cases)))
    offset[0] = drive[-1]
    height = 5 * Te                      # plasma potential above its floor
    u = np.maximum(offset[0], 0) + height - offset
    Q = areas * u**exponent
    total = Q[0] + Q[1]
    voltages = np.zeros((steps, 2, len(cases)))
    electrons = np.zeros_like(voltages)
    tiny_height = 1e-3 * Te
    for _ in range(periods):
        for k in range(steps):
            offset[0] = drive[k] + bias
            floor = np.maximum(offset[0], 0)
            lowest = floor + tiny_height
            plasma = floor + height
            for _newton in range(60):
                u = plasma - offset
                Q = areas * u**exponent
                E = electron_scale * np.exp(-u / Te)
                slope = exponent * Q / u + E / Te
                excess = Q[0] + Q[1] - total + ion_total - E[0] - E[1]
                new = np.maximum(plasma - excess / (slope[0] + slope[1]),
                                 lowest)
                change = np.abs(new - plasma).max()
                plasma = new
                if change < 1e-6:
                    break
            u = plasma - offset
            Q = areas * u**exponent
            total = Q[0] + Q[1]
            height = plasma - floor
            voltages[k] = u
            electrons[k] = electron_scale * np.exp(-u / Te)
        balance = np.log((electrons.sum(axis=0) + 1e-300)
                         / (ion_step * steps))
        last_bias = bias.copy()
        bias = bias - coupled * Te * (balance[0] - balance[1])
    return drive, last_bias, voltages, electrons, ion_step, balance


steps = 240
drive, eta, volts, electrons, ion_step, balance = march(steps)
coarse_eta = march(steps // 2)[1]
grid_change = abs(eta[0] - coarse_eta[0])
assert grid_change < 2.0            # first-order time stepping, volts

u_p, u_g = volts[:, 0], volts[:, 1]
Vmax, Vmin = drive.max(axis=0), drive.min(axis=0)
r = u_g.max(axis=0) / u_p.max(axis=0)
formula = -(Vmax + r * Vmin) / (1 + r)
deviation = eta - formula
ideal_r = (1 / areas[1]) ** (1 / exponent)

assert np.abs(drive.mean(axis=0)).max() < 1e-9
for i, case in enumerate(cases):
    if not coupled[i]:
        continue
    name = case[0]
    # periodic state with zero mean current at both electrodes
    assert np.abs(balance[:, i]).max() < 1e-3, name
    # both sheaths collapse below the floating voltage, without reversal
    assert 0.01 * Te[i] < u_p[:, i].min() < floating[i], name
    assert 0.01 * Te[i] < u_g[:, i].min() < floating[i], name
    # sheath maxima sit at the extremes of the drive
    top, bottom = drive[:, i].argmax(), drive[:, i].argmin()
    assert u_g[top, i] > 0.95 * u_g[:, i].max(), name
    assert u_p[bottom, i] > 0.95 * u_p[:, i].max(), name
    # bias formula, to within the neglected minimum sheath voltage
    assert abs(deviation[i]) < floating[i], name
    peak = peak_to_peak / (1 + r[i])
    assert abs(u_p[:, i].max() - peak) < 2 * floating[i], name

# with uniform ion density in the sheaths, r approaches the square of
# the powered/grounded area ratio as the electrons get colder
r_error = np.abs(r - ideal_r)
assert r_error[0] > r_error[8] > r_error[9] and r_error[9] < 0.06
# without the zero-current condition the formula must fail
assert abs(deviation[10]) > 20.0 and u_g[:, 10].min() > floating[10]

# ---- sizes of neglected effects, for the first case ----
charge_unit = np.sqrt(2 * sc.e * density * sc.epsilon_0)
dt = period / steps
Qp = np.sqrt(u_p[:, 0])
current = charge_unit * (Qp - np.roll(Qp, 1)
                         + ion_step[0, 0] - electrons[:, 0, 0]) / dt
current_rate = (np.roll(current, -1) - np.roll(current, 1)) / (2 * dt)
gas_density = (pressure_mTorr * 1e-3 * sc.torr
               / (sc.k * gas_temperature))
bulk_density = density / 0.6
inertia = sc.m_e * gap / (sc.e**2 * bulk_density)
bulk = -inertia * (current_rate + gas_density * electron_rate * current)
top, bottom = drive[:, 0].argmax(), drive[:, 0].argmin()
bulk_shift = (bulk[top] + r[0] * bulk[bottom]) / (1 + r[0])
assert max(abs(bulk[top]), abs(bulk[bottom])) < 0.05 * peak_to_peak
mean_up = u_p.mean(axis=0)
width = np.sqrt(2 * sc.epsilon_0 * mean_up[0] / (sc.e * density))
speed = np.sqrt(2 * sc.e * mean_up[0] / ion_mass)
transit = 3 * width / speed   # low: steady-current factor, uniform-density width
free_path = 1 / (gas_density * ion_cross_section)
angle = np.degrees(np.arctan(np.sqrt(transverse_energy / mean_up[:2])))
ideal_eta = -(Vmax + ideal_r * Vmin) / (1 + ideal_r)

print(f"tones: {frequency/1e6:.2f}, {2*frequency/1e6:.2f} MHz; "
      f"{tone_amplitude:.0f} V each")
print(f"ion density {density*1e-6:.1e} cm^-3; Te {Te_example:.1f} eV")
print(f"area ratio grounded/powered {area_ratio:.2f}; gap {gap*100:.1f} cm")
print(f"pressure {pressure_mTorr:.0f} mTorr; gas {gas_temperature:.0f} K")
print(f"ion cross-section {ion_cross_section*1e4:.1e} cm^2 (rough)")
print(f"electron collision rate {electron_rate*1e6:.1e} cm^3/s (rough)")
print(f"transverse ion energy {transverse_energy:.2f} eV (rough)")
print("case: Vmax, Vmin (V); r; eta marched, eta formula (V)")
for i, case in enumerate(cases):
    print(f"{case[0]}: {Vmax[i]:.1f}, {Vmin[i]:.1f}; {r[i]:.3f}; "
          f"{eta[i]:.1f}, {formula[i]:.1f}")
print("two-tone phase: 0 deg, 90 deg")
print(f"max u_p: {u_p[:,0].max():.1f}, {u_p[:,1].max():.1f} V")
print(f"max u_g: {u_g[:,0].max():.1f}, {u_g[:,1].max():.1f} V")
print(f"min u_p: {u_p[:,0].min():.1f}, {u_p[:,1].min():.1f} V")
print(f"min u_g: {u_g[:,0].min():.1f}, {u_g[:,1].min():.1f} V")
print(f"mean u_p: {mean_up[0]:.1f}, {mean_up[1]:.1f} V")
print(f"thermal ion angle: {angle[0]:.2f}, {angle[1]:.2f} deg")
print(f"eta with ideal r: {ideal_eta[0]:.1f}, {ideal_eta[1]:.1f} V")
print(f"ideal r, areas 1.5 to 1: {ideal_r[0]:.3f}")
print(f"ideal r for charge law q=0.6: {ideal_r[5]:.3f}")
print(f"r at Te, Te/3, Te/9: {r[0]:.3f}, {r[8]:.3f}, {r[9]:.3f}")
print(f"floating voltage at Te, Te/3, Te/9: {floating[0]:.2f}, "
      f"{floating[8]:.2f}, {floating[9]:.2f} V")
print(f"eta minus formula at Te, Te/3, Te/9: {deviation[0]:.2f}, "
      f"{deviation[8]:.2f}, {deviation[9]:.2f} V")
print(f"largest |eta - formula|, coupled cases: "
      f"{np.abs(deviation[coupled == 1]).max():.2f} V")
print(f"dc-connected: min u_g {u_g[:,10].min():.1f} V")
print(f"bulk voltage at Vmax, Vmin: {bulk[top]:.2f}, {bulk[bottom]:.2f} V")
print(f"bulk shift of eta at fixed r: {bulk_shift:.2f} V")
print(f"bias shift with half the electrons: {eta[7]-eta[0]:.2f} V")
print(f"mean-voltage sheath width: {width*1e3:.2f} mm")
print(f"ion mean free path: {free_path*1e3:.2f} mm")
print(f"ion transit time / rf period (low estimate): {transit/period:.2f}")
print(f"bias change on halving the time grid: {grid_change:.2f} V")
print("success")
```

Printed output:

```
tones: 13.56, 27.12 MHz; 150 V each
ion density 1.0e+10 cm^-3; Te 3.0 eV
area ratio grounded/powered 1.50; gap 5.0 cm
pressure 10 mTorr; gas 400 K
ion cross-section 5.0e-15 cm^2 (rough)
electron collision rate 1.0e-07 cm^3/s (rough)
transverse ion energy 0.10 eV (rough)
case: Vmax, Vmin (V); r; eta marched, eta formula (V)
two-tone 0deg: 300.0, -168.7; 0.584; -127.4, -127.1
two-tone 90deg: 168.7, -300.0; 0.466; -24.2, -19.8
single tone: 234.4, -234.4; 0.522; -75.4, -73.5
sawtooth: 234.4, -234.4; 0.600; -59.1, -58.5
pulses: 375.0, -93.8; 0.645; -189.1, -191.1
charge law q=0.6: 300.0, -168.7; 0.596; -124.8, -124.9
equal areas: 300.0, -168.7; 1.119; -50.6, -52.4
half electrons: 300.0, -168.7; 0.579; -127.7, -128.1
Te/3: 300.0, -168.7; 0.522; -139.3, -139.2
Te/9: 300.0, -168.7; 0.488; -146.2, -146.2
dc-connected: 300.0, -168.7; 1.293; 0.0, -35.7
two-tone phase: 0 deg, 90 deg
max u_p: 305.9, 331.9 V
max u_g: 178.7, 154.5 V
min u_p: 5.2, 6.2 V
min u_g: 8.2, 6.5 V
mean u_p: 177.8, 103.6 V
thermal ion angle: 1.36, 1.78 deg
eta with ideal r: -155.8, -24.5 V
ideal r, areas 1.5 to 1: 0.444
ideal r for charge law q=0.6: 0.509
r at Te, Te/3, Te/9: 0.584, 0.522, 0.488
floating voltage at Te, Te/3, Te/9: 13.86, 4.62, 1.54 V
eta minus formula at Te, Te/3, Te/9: -0.24, -0.09, -0.02 V
largest |eta - formula|, coupled cases: 4.34 V
dc-connected: min u_g 51.6 V
bulk voltage at Vmax, Vmin: -4.72, 1.89 V
bulk shift of eta at fixed r: -2.28 V
bias shift with half the electrons: -0.37 V
mean-voltage sheath width: 1.40 mm
ion mean free path: 8.28 mm
ion transit time / rf period (low estimate): 1.83
bias change on halving the time grid: 0.22 V
success
```
